# Matrix Numerov: a symmetric kinetic operator and its side of convergence: a numerical check

```python
"""Matrix Numerov method for -u''/2 + V u = E u, u(0) = u(L) = 0 (hartree units).

A = tridiag(1,-2,1)/h^2, B = tridiag(1,10,1)/12, T = -(1/2) B^-1 A.
Results under test:
  T is symmetric and its eigenvalues lie below the exact box energies k^2/2;
  smooth V:  E_h - E = h^4/480 * [4 V'(0) u'(0)^2 - integral (u''')^2] + ...
  V = -Z/r, s states:  E_h - E = + Z h^2 u'(0)^2 / 12 + ...
Hence s states of -Z/r with Z > 0 converge from above. For smooth V the sign of
the bracket decides; if V'(0) > 0 its two terms compete, and the side can differ
between levels of the same potential.
The 'sine matrix' has the same grid and V but exact kinetic energies k^2/2.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import jn_zeros, jv, jvp, polygamma


def numerov_matrices(size, h):
    off = np.eye(size, k=1) + np.eye(size, k=-1)
    A = (off - 2 * np.eye(size)) / h**2
    B = (off + 10 * np.eye(size)) / 12
    return A, B


def numerov_kinetic(size, h):
    A, B = numerov_matrices(size, h)
    return -0.5 * np.linalg.solve(B, A)


def sine_kinetic(size, h):
    j = np.arange(1, size + 1)
    S = np.sqrt(2 / (size + 1)) * np.sin(np.pi * np.outer(j, j) / (size + 1))
    k = np.pi * j / ((size + 1) * h)
    return (S * (k**2 / 2)) @ S


def lowest(kinetic, potential, length, h, count=1):
    size = int(round(length / h)) - 1
    r = h * np.arange(1, size + 1)
    H = kinetic(size, h) + np.diag(potential(r))
    return eigh(H, eigvals_only=True, subset_by_index=[0, count - 1])


def integral(f, upper):
    return quad(f, 0, upper, epsabs=1e-12, epsrel=1e-11, limit=300)[0]


# ---- symmetry and the free particle in a box
box, size = 10.0, 49
h_box = box / (size + 1)
A, B = numerov_matrices(size, h_box)
T = numerov_kinetic(size, h_box)
asym = np.abs(T - T.T).max() / np.abs(T).max()
assert asym < 1e-13
A_bad = A.copy()
A_bad[0, 0] = -1 / h_box**2
T_bad = -0.5 * np.linalg.solve(B, A_bad)
asym_bad = np.abs(T_bad - T_bad.T).max() / np.abs(T_bad).max()
assert asym_bad > 1e-3
eig_B = np.linalg.eigvalsh(B)
assert eig_B[0] > 2 / 3 and eig_B[-1] < 1
free = np.linalg.eigvalsh(T)
k = np.pi * np.arange(1, size + 1) / box
symbol = 12 * (1 - np.cos(k * h_box)) / (5 + np.cos(k * h_box))
assert np.allclose(free, symbol / (2 * h_box**2), rtol=1e-10)
assert free[0] > 0 and np.all(free < k**2 / 2)
print("Free particle, box length %.1f bohr, h = %.2f bohr" % (box, h_box))
print("relative asymmetry of T: %.1e" % asym)
print("relative asymmetry, corner of A changed only: %.3f" % asym_bad)
print("eigenvalues of B from %.4f to %.4f" % (eig_B[0], eig_B[-1]))
for j in (1, 10, 25, 49):
    print("level %2d: Numerov %.7f, exact %.7f hartree"
          % (j, free[j - 1], k[j - 1]**2 / 2))

# ---- dispersion function: series and partial fractions
x = sp.symbols("x")
series = sp.series(12 * (1 - sp.cos(x)) / (5 + sp.cos(x)), x, 0, 8).removeO()
assert sp.expand(series - x**2 + x**6 / 240) == 0
print("series of t(x):", sp.expand(series))
xs = np.linspace(0.1, np.pi, 60)
t = 12 * (1 - np.cos(xs)) / (5 + np.cos(xs))
z = xs / (2 * np.pi)
image_sum = (polygamma(1, 1 + z) + polygamma(1, 1 - z)) / (4 * np.pi**2)
assert np.allclose(1 / t - 1 / xs**2, image_sum - 1 / 12, atol=1e-10)
assert np.all(image_sum > 1 / 12)
print("at x = pi: t = %.4f, x^2 = %.4f" % (t[-1], xs[-1]**2))


# ---- smooth potentials with exactly known lowest states
def error_coefficients(u, du, V, dV, E, upper):
    norm = integral(lambda r: u(r)**2, upper)
    third = lambda r: 2 * dV(r) * u(r) + 2 * (V(r) - E) * du(r)
    deficit = -integral(lambda r: third(r)**2, upper) / norm / 480
    wall = 4 * dV(0.0) * du(0.0)**2 / norm / 480
    return deficit, wall


q = jn_zeros(1, 1)[0]
depth = q**2 / 8
cases = {
    "oscillator": dict(
        u=lambda r: r * np.exp(-r**2 / 2),
        du=lambda r: (1 - r**2) * np.exp(-r**2 / 2),
        V=lambda r: r**2 / 2, dV=lambda r: r, E=1.5, upper=10.0),
    "exponential well": dict(
        u=lambda r: jv(1, q * np.exp(-r / 2)),
        du=lambda r: -q / 2 * np.exp(-r / 2) * jvp(1, q * np.exp(-r / 2)),
        V=lambda r: -depth * np.exp(-r),
        dV=lambda r: depth * np.exp(-r), E=-0.125, upper=30.0),
}
spacings = (0.2, 0.1, 0.05)
print("exponential well depth D = %.6f hartree, range 1 bohr" % depth)
for name, case in cases.items():
    deficit, wall = error_coefficients(**case)
    total = deficit + wall
    V, E, L = case["V"], case["E"], case["upper"]
    err = np.array([lowest(numerov_kinetic, V, L, h)[0] - E
                    for h in spacings])
    err_sine = np.array([lowest(sine_kinetic, V, L, h)[0] - E
                         for h in spacings])
    scaled = err / np.array(spacings)**4
    limit = (4 * scaled[2] - scaled[1]) / 3
    assert abs(limit / total - 1) < 0.01
    assert np.all(np.sign(err) == np.sign(total))
    n_all = int(round(L / 0.2)) - 1
    all_num = lowest(numerov_kinetic, V, L, 0.2, n_all)
    all_sine = lowest(sine_kinetic, V, L, 0.2, n_all)
    assert np.all(all_num < all_sine + 1e-11)
    if name == "oscillator":
        assert total < 0 and np.abs(err_sine).max() < 1e-10
    else:
        assert total > 0
        scaled_sine = err_sine / np.array(spacings)**4
        limit_sine = (4 * scaled_sine[2] - scaled_sine[1]) / 3
        assert abs(limit_sine / wall - 1) < 0.02
    print("%s: exact E = %.4f hartree, L = %.0f bohr" % (name, E, L))
    print("  kinetic deficit coefficient %.6f hartree/bohr^4" % deficit)
    print("  wall (sampling) coefficient %.6f hartree/bohr^4" % wall)
    print("  sum %.6f, extrapolated from grids %.6f hartree/bohr^4"
          % (total, limit))
    for h, e, s in zip(spacings, err, err_sine):
        print("  h = %.2f bohr: error Numerov %+.3e, sine %+.1e hartree"
              % (h, e, s))
    print("  Numerov error ratio, h = 0.10 to 0.05: %.2f" % (err[1] / err[2]))

# ---- hydrogen s states, Z = 1, with the plain matrix
hydrogen = [lambda r: r * np.exp(-r),
            lambda r: r * (1 - r / 2) * np.exp(-r / 2)]
steps = (0.1, 0.05, 0.025)
levels = np.array([lowest(numerov_kinetic, lambda r: -1 / r, 30.0, h, 2)
                   for h in steps])
for n, u in enumerate(hydrogen, start=1):
    slope_squared = 1 / integral(lambda r: u(r)**2, 60.0)
    assert abs(slope_squared - 4 / n**3) < 1e-8
    coefficient = slope_squared / 12
    err = levels[:, n - 1] + 0.5 / n**2
    scaled = err / np.array(steps)**2
    limit = 2 * scaled[2] - scaled[1]
    assert np.all(err > 0)
    assert abs(limit / coefficient - 1) < 0.03
    print("hydrogen %ds: exact E = %.4f hartree, L = 30 bohr"
          % (n, -0.5 / n**2))
    print("  coefficient %.6f, extrapolated from grids %.6f hartree/bohr^2"
          % (coefficient, limit))
    for h, e in zip(steps, err):
        print("  h = %.3f bohr: Numerov error %+.4e hartree" % (h, e))
    print("  error ratio, h = 0.050 to 0.025: %.2f" % (err[1] / err[2]))

print("no test failed")
```

Output:

```
Free particle, box length 10.0 bohr, h = 0.20 bohr
relative asymmetry of T: 1.1e-16
relative asymmetry, corner of A changed only: 0.045
eigenvalues of B from 0.6670 to 0.9997
level  1: Numerov 0.0493480, exact 0.0493480 hartree
level 10: Numerov 4.9315488, exact 4.9348022 hartree
level 25: Numerov 30.0000000, exact 30.8425138 hartree
level 49: Numerov 74.8890582, exact 118.4846008 hartree
series of t(x): -x**6/240 + x**2
at x = pi: t = 6.0000, x^2 = 9.8696
exponential well depth D = 1.835246 hartree, range 1 bohr
oscillator: exact E = 1.5000 hartree, L = 10 bohr
  kinetic deficit coefficient -0.027344 hartree/bohr^4
  wall (sampling) coefficient 0.000000 hartree/bohr^4
  sum -0.027344, extrapolated from grids -0.027344 hartree/bohr^4
  h = 0.20 bohr: error Numerov -4.407e-05, sine +1.7e-14 hartree
  h = 0.10 bohr: error Numerov -2.739e-06, sine +5.8e-14 hartree
  h = 0.05 bohr: error Numerov -1.710e-07, sine -3.8e-13 hartree
  Numerov error ratio, h = 0.10 to 0.05: 16.02
exponential well: exact E = -0.1250 hartree, L = 30 bohr
  kinetic deficit coefficient -0.003601 hartree/bohr^4
  wall (sampling) coefficient 0.010869 hartree/bohr^4
  sum 0.007269, extrapolated from grids 0.007269 hartree/bohr^4
  h = 0.20 bohr: error Numerov +1.187e-05, sine +1.8e-05 hartree
  h = 0.10 bohr: error Numerov +7.306e-07, sine +1.1e-06 hartree
  h = 0.05 bohr: error Numerov +4.549e-08, sine +6.8e-08 hartree
  Numerov error ratio, h = 0.10 to 0.05: 16.06
hydrogen 1s: exact E = -0.5000 hartree, L = 30 bohr
  coefficient 0.333333, extrapolated from grids 0.333523 hartree/bohr^2
  h = 0.100 bohr: Numerov error +2.9857e-03 hartree
  h = 0.050 bohr: Numerov error +7.9012e-04 hartree
  h = 0.025 bohr: Numerov error +2.0299e-04 hartree
  error ratio, h = 0.050 to 0.025: 3.89
hydrogen 2s: exact E = -0.1250 hartree, L = 30 bohr
  coefficient 0.041667, extrapolated from grids 0.041690 hartree/bohr^2
  h = 0.100 bohr: Numerov error +3.7400e-04 hartree
  h = 0.050 bohr: Numerov error +9.8823e-05 hartree
  h = 0.025 bohr: Numerov error +2.5381e-05 hartree
  error ratio, h = 0.050 to 0.025: 3.89
no test failed
```
